# Surface hydrogen–chlorine exchange and the coverage ratio in silicon epitaxy

Q: Silicon is grown in hydrogen with some hydrogen chloride added. The surface carries both H and Cl, and atoms arrive and leave by several reactions. Why should any simple relation link the two coverages to the gas?

A: One reaction links them directly:

$$\mathrm{H^*+HCl(g)\rightleftharpoons Cl^*+H_2(g)} .$$

The star marks an atom bound to a surface site. Let $\theta_H$, $\theta_{Cl}$ and $\theta_v$ be the fractions of sites that hold H, hold Cl or are vacant, so that $\theta_H+\theta_{Cl}+\theta_v=1$. The exchange replaces one atom by another and leaves the number of occupied sites unchanged.

Suppose first that it runs equally fast both ways. If it advances by $d\xi$, then $N_{Cl^*}$ and $N_{H_2}$ rise by $d\xi$ while $N_{H^*}$ and $N_{HCl}$ fall by $d\xi$. At fixed temperature and volume the free energy changes by

$$dA=(\mu_{Cl^*}+\mu_{H_2}-\mu_{H^*}-\mu_{HCl})\,d\xi .$$

At equilibrium this vanishes for either sign of $d\xi$, so

$$\mu_{Cl^*}-\mu_{H^*}=\mu_{HCl}-\mu_{H_2}. \tag{1}$$

Q: A surface chemical potential normally depends on the vacancies. You have not said that they are in equilibrium.

A: Only the difference on the left of (1) is needed. Hold the set of occupied sites fixed, however it arose. Assume that all sites are of one kind, that each holds one atom, and that replacing H by Cl costs the same energy whatever the neighbours. The partition function of the occupied sites is then

$$Z=\frac{(N_H+N_{Cl})!}{N_H!\,N_{Cl}!}\,z_H^{N_H}z_{Cl}^{N_{Cl}}\,e^{-(N_HE_{H^*}+N_{Cl}E_{Cl^*})/kT}.$$

Here $E$ is the energy at the potential minimum and $z$ sums over the vibrations of the bound atom, measured from that minimum. Change one H into Cl. The sum $N_H+N_{Cl}$ is unchanged, and the factorials give

$$\frac{N_H!\,N_{Cl}!}{(N_H-1)!\,(N_{Cl}+1)!}=\frac{N_H}{N_{Cl}+1}\simeq\frac{\theta_H}{\theta_{Cl}}$$

for a large surface. Since $\mu_{Cl^*}-\mu_{H^*}$ is $-kT$ times the logarithm of the ratio of the new $Z$ to the old,

$$\mu_{Cl^*}-\mu_{H^*}=E_{Cl^*}-E_{H^*}+kT\ln\frac{\theta_{Cl}\,z_H}{\theta_H\,z_{Cl}}. \tag{2}$$

The vacancy fraction has dropped out.

Q: And the gas side? I want the pressures to come out, not to be inserted.

A: Use atomic units, $\hbar=m_e=e=1$, and keep Boltzmann's constant $k$. A molecule of mass $m$ in volume $V$ has the translational sum

$$V\int\frac{d^3p}{(2\pi)^3}e^{-p^2/2mkT}=V\left(\frac{mkT}{2\pi}\right)^{3/2}=\frac{V}{\lambda^3},\qquad \lambda=\sqrt{\frac{2\pi}{mkT}} .$$

Let $q$ be its rotational and vibrational sum. For $N$ molecules of an ideal gas, $Z=(Vq\,e^{-E/kT}/\lambda^3)^N/N!$. Adding one molecule multiplies $Z$ by $Vq\,e^{-E/kT}/(N\lambda^3)$ for large $N$. With $N/V=P/kT$,

$$\mu=E+kT\ln\frac{P\lambda^3}{kT\,q}. \tag{3}$$

Put (2) and (3) into (1). The factors $kT$ inside the two gas logarithms cancel, because one molecule is consumed and one is made:

$$E_{Cl^*}-E_{H^*}+kT\ln\frac{\theta_{Cl}z_H}{\theta_Hz_{Cl}}
=E_{HCl}-E_{H_2}+kT\ln\frac{P_{HCl}\lambda_{HCl}^3q_{H_2}}{P_{H_2}\lambda_{H_2}^3q_{HCl}} .$$

Define $\Delta E=E_{Cl^*}+E_{H_2}-E_{H^*}-E_{HCl}$, move the energies to the right, divide by $kT$ and exponentiate. Since $\lambda^3\propto m^{-3/2}$,

$$\frac{\theta_{Cl}}{\theta_H}=K(T)\frac{P_{HCl}}{P_{H_2}},\qquad
K=\frac{z_{Cl}}{z_H}\left(\frac{m_{H_2}}{m_{HCl}}\right)^{3/2}\frac{q_{H_2}}{q_{HCl}}\,e^{-\Delta E/kT}. \tag{4}$$

$K$ has no dimension and depends on neither pressure nor coverage. The pressures are those at the surface.

Q: You replaced sums over states by their large-number limits. Does the proportionality survive if one simply counts?

A: It was tested that way. Take a closed system with 3000 occupied sites, all H at first, together with $G$ molecules of HCl and $10^6$ of H$_2$. After $n$ exchanges its statistical weight is proportional to

$$\frac{K^n}{n!\,(3000-n)!\,(G-n)!\,(10^6+n)!} .$$

Summing over every possible $n$, for $G=2000$, $12000$ and $100000$, gives the mean number of each species, and from these means the coverage ratio and the gas ratio. The fitted power of one against the other is 0.99999.

Q: $K$ still hides four internal partition functions. What are they?

A: Treat each vibration as harmonic with quantum $w$. Measured from the potential minimum,

$$\sum_{n=0}^\infty e^{-(n+1/2)w/kT}=\frac{e^{-w/2kT}}{1-e^{-w/kT}}=\frac{1}{2\sinh(w/2kT)} .$$

Zero-point energy is therefore inside $z$ and $q$ and must not be added to $\Delta E$. Each bound atom has three modes and each gas molecule one, so there are four such factors above and four below, and the 2s cancel.

For rotation with moment of inertia $I$, replacing the sum over $J$ by an integral gives

$$\int_0^\infty(2J+1)\,e^{-J(J+1)/2IkT}\,dJ=2IkT .$$

Hydrogen has two identical nuclei. Its even and odd $J$ belong to 1 and 3 nuclear-spin states, and at high temperature each set of $J$ gives half of the integral. The total is $4\times\tfrac12\times2IkT$. If a chlorine nucleus has $g$ spin states, the spin weights are $g$ for Cl$^*$ and 4 for H$_2$, against 2 for H$^*$ and $2g$ for HCl. Their ratio is $4g/4g=1$. What remains is the factor $\tfrac12$ of hydrogen:

$$K=\left(\frac{m_{H_2}}{m_{HCl}}\right)^{3/2}\frac{I_{H_2}}{2I_{HCl}}\,F(T)\,e^{-\Delta E/kT}, \tag{5}$$

$$F=\frac{\sinh(w_{HCl}/2kT)\prod_{i=1}^3\sinh(w_i^{H}/2kT)}{\sinh(w_{H_2}/2kT)\prod_{i=1}^3\sinh(w_i^{Cl}/2kT)} .$$

Here $w_i^H$ and $w_i^{Cl}$ are the modes of the bound atoms. The electronic states are taken as non-degenerate, and the silicon lattice modes as unchanged by the exchange. The second assumption is rough, because chlorine is heavier than silicon and its motion mixes with that of the lattice.

Q: Put numbers in. Is $K$ large or small?

A: Take 1100 K, where $kT=0.09479$ eV, and round, rough values for a silicon surface: $\Delta E=-0.70$ eV, H$^*$ modes of 0.26, 0.08 and 0.08 eV, and Cl$^*$ modes of 0.07, 0.02 and 0.02 eV. For the gases take 0.54 eV and 0.74 Å for H$_2$, and 0.37 eV and 1.27 Å for HCl. With masses of 1.008 and 35.45 u the factors are

$$\left(\frac{2.016}{36.458}\right)^{3/2}=0.01300,\qquad \frac{I_{H_2}}{2I_{HCl}}=0.08729,$$

$$F=33.10,\qquad e^{0.70/0.09479}=1611,$$

$$K=0.01300\times0.08729\times33.10\times1611=60.5 .$$

The energy favours chlorine on the surface by a factor of 1611. The first two factors oppose it: the exchange gives up a heavy, slowly rotating gas molecule for a light one that has fewer thermally accessible states. The soft modes of bound chlorine win part of this back.

Zero-point energy accounts for some of $F$. Its change is $\tfrac12(0.11+0.54)-\tfrac12(0.42+0.37)=-0.07$ eV, a factor of $e^{0.07/0.09479}=2.1$. The other factor, about 16, is thermal excitation. In free-energy terms, $-kT\ln K=-0.389$ eV, or $-37.5$ kJ/mol, much weaker than $\Delta E$ alone suggests.

Q: Replacing the hydrogen rotational sum by an integral looks risky. Its levels are widely spaced.

A: The first correction can be found. Write $a=\Theta/T$ with $\Theta=1/(2Ik)$, and let $f(J)=(2J+1)e^{-aJ(J+1)}$. The Euler–Maclaurin formula gives

$$\sum_{J=0}^\infty f(J)\simeq\int_0^\infty f\,dJ+\frac{f(0)}2-\frac{f'(0)}{12}=\frac1a+\frac12-\frac{2-a}{12}\simeq\frac1a\left(1+\frac a3\right).$$

For even $J$ alone, put $J=2n$. The integral halves and the derivative doubles, giving $1/(2a)+\tfrac12-\tfrac13=1/(2a)+\tfrac16$, half of the full sum to this order. The odd levels supply the other half, so the correction holds for hydrogen too. Thus $K$ is multiplied by about

$$1+\frac{\Theta_{H_2}-\Theta_{HCl}}{3T}=1+\frac{87.88-15.34}{3300}=1.022 .$$

Explicit sums over box, rotor and oscillator levels give $K=61.9$ instead of 60.5, which is 2.2 % higher. The closed value is kept below.

Q: How does $K$ move with temperature?

A: In (5) the mass and inertia ratios are constant. For one oscillator

$$\frac{d}{dT}\left[-\ln\left(2\sinh\frac{w}{2kT}\right)\right]=\frac{w}{2kT^2}\coth\frac{w}{2kT}=\frac{1}{kT^2}\left(\frac w2+\frac{w}{e^{w/kT}-1}\right),$$

and the bracket on the right is its mean energy. The Boltzmann factor contributes $\Delta E/kT^2$. Therefore

$$\frac{d\ln K}{dT}=\frac{\Delta U}{kT^2}, \tag{6}$$

where $\Delta U$ is $\Delta E$ plus the mean vibrational energies of Cl$^*$ and H$_2$, minus those of H$^*$ and HCl. At 1100 K it is $-0.680$ eV. The exchange releases heat, so heating lowers $K$: from 124 at 1000 K to 33 at 1200 K. A rise of 10 K from 1100 K lowers it by 6.3 %.

A formal limit shows what opposes chlorine. For $kT$ far above every $w$ and $|\Delta E|$, each hyperbolic sine becomes its argument and

$$F\to\frac{0.37\times0.26\times0.08^2}{0.54\times0.07\times0.02^2}=40.7,\qquad K\to0.01300\times0.08729\times40.7=0.046 .$$

No adsorbed layer would survive there. At 1100 K the conclusion is similar: setting $\Delta E=0$ would leave $K=60.5/1611=0.038$, so at this temperature $K>1$ comes from the binding energies.

Q: Then doubling the HCl pressure doubles the chlorine on the surface?

A: It doubles the ratio, not the coverage. Write $r=KP_{HCl}/P_{H_2}$. From $\theta_{Cl}=r\theta_H$ and $\theta_H+\theta_{Cl}=1-\theta_v$,

$$\theta_H=\frac{1-\theta_v}{1+r},\qquad \theta_{Cl}=(1-\theta_v)\frac{r}{1+r}. \tag{7}$$

For $r\ll1$ and fixed $\theta_v$, chlorine grows in proportion to HCl. For $r\gg1$ it fills the occupied sites, and $\theta_H$ falls as $1/r$.

With 50 Torr of H$_2$, 0.5 Torr of HCl and an assumed $\theta_v=0.5$, we have $r=60.5\times0.01=0.605$, so $\theta_H=0.5/1.605=0.31$ and $\theta_{Cl}=0.19$. Hold $\theta_v$ and the hydrogen pressure fixed and raise HCl from 0.1 to 2.5 Torr. The ratio climbs 25-fold, from 0.121 to 3.03, while the chlorine coverage climbs about sevenfold, from 0.054 to 0.376.

Q: Molecules may prefer to split on two vacant sites. Does that route spoil the result?

A: Not if both of its reactions are equilibrated. For HCl + 2* ⇌ H* + Cl* and H$_2$ + 2* ⇌ 2H*, in an ideal layer with randomly placed vacancies,

$$\frac{\theta_H\theta_{Cl}}{\theta_v^2}=K_aP_{HCl},\qquad \frac{\theta_H^2}{\theta_v^2}=K_bP_{H_2} .$$

Dividing gives $\theta_{Cl}/\theta_H=(K_a/K_b)P_{HCl}/P_{H_2}$. The first reaction minus the second is the exchange, so $K_a/K_b=K$.

If hydrogen also leaves by a one-way channel, the second relation fails. This was tested with rate equations in dimensionless units, pressures absorbed: adsorption and desorption constants of 2 and 1 for HCl, and 4 and 1 for H$_2$. The steady ratio is 0.500, as predicted. A one-way hydrogen loss, first order in $\theta_H$ with constant 1 and with each H$_2$ step counted as two atoms, raises it to 1.265, although the HCl reaction is still balanced. The loss lowers $\theta_H/\theta_v$, and the first relation, written as $\theta_{Cl}/\theta_H=K_aP_{HCl}(\theta_v/\theta_H)^2$, then demands a larger ratio.

Q: So why does direct exchange not suffer in the same way?

A: Because there the chlorine balance involves no vacancies. Let

$$R_f=k_fP_{HCl}\theta_H,\qquad R_b=k_bP_{H_2}\theta_{Cl}$$

be the forward and backward exchange rates per site. At equilibrium they are equal, which requires $k_f/k_b=K$. If exchange is the only channel for chlorine, a steady $\theta_{Cl}$ means $R_f=R_b$, whatever hydrogen does elsewhere. In a test with $k_fP_{HCl}=6$ and $k_bP_{H_2}=10$, different one-way hydrogen channels produced vacancy fractions of 0.094 and 0.714. The ratio was 0.600 in both.

Q: During growth, exchange is not the only channel. Dichlorosilane itself brings chlorine.

A: Then let $J$ be the net rate per site at which other channels remove chlorine. The steady balance is $R_f-R_b=J$. From the definitions of the rates,

$$\frac{R_b}{R_f}=\frac{k_bP_{H_2}}{k_fP_{HCl}}\,\frac{\theta_{Cl}}{\theta_H}=\frac1r\,\frac{\theta_{Cl}}{\theta_H},$$

and $R_b/R_f=1-J/R_f$, so

$$\frac{\theta_{Cl}}{\theta_H}=r\left(1-\frac{J}{R_f}\right). \tag{8}$$

The law therefore needs $|J|\ll R_f$. Removal lowers the ratio, and supply, with $J<0$, raises it.

Take growth at 100 nm/min. A silicon cell of 0.543 nm gives layers 0.543/4 nm thick, hence 12.28 layers per second. If each deposited silicon brings two chlorine atoms, and all of them leave by reverse exchange, then $J=-24.6$ s$^{-1}$ per site. The flux $P_{HCl}/\sqrt{2\pi m_{HCl}kT}$, divided by $6.78\times10^{14}$ sites per cm$^2$, gives $1.293\times10^5$ HCl hits per site and second. Assume that a hit on an H-covered site exchanges with probability 0.01:

$$R_f=1.293\times10^5\times0.01\times0.3115=403\ \mathrm{s^{-1}},\qquad \frac{|J|}{R_f}=0.061 .$$

To leading order, with $\theta_H$ left at its equilibrium value, growth raises the ratio by 6 %. This leaves out chlorine that desorbs as SiCl$_2$, the channel by which HCl etches hot silicon. It adds a positive term to $J$ that is not sized here and could offset or outweigh the supply. The probability is a guess, and it matters: the shift varies as its inverse and reaches 10 % at a probability of 0.006.

The guess may also be too favourable. If the probability is simply $e^{-E_b/kT}$, a value of 0.01 means a barrier $E_b=kT\ln100=0.44$ eV. The barrier for one-step exchange between HCl and an intact Si–H bond is not calculated here. If it were 0.70 eV, the same estimate would give a probability of $6\times10^{-4}$ and $|J|/R_f$ of about 1; letting $\theta_H$ fall to its steady value at $\theta_v=0.5$, about 0.20, raises this to 1.6. Reverse exchange can remove at most $k_bP_{H_2}(1-\theta_v)$ per site, which drops below $|J|$ once the probability is under $2.3\times10^{-4}$, a barrier of about 0.79 eV. Direct exchange would then no longer be fast compared with growth, and the 6 % would not apply. The law could still hold through the vacancy-pair route, provided that both of its reactions are fast compared with growth.

Q: That chlorine leaves as HCl. Does it not change the gas at the surface?

A: It does. The outward flux is $24.55\times6.783\times10^{14}=1.67\times10^{16}$ cm$^{-2}$ s$^{-1}$. Across a stagnant layer 1 cm thick with a diffusion coefficient of 100 cm$^2$/s, both rough, it needs a density excess of $1.67\times10^{14}$ cm$^{-3}$ at the surface. HCl at 0.5 Torr and 1100 K has $P/kT=4.39\times10^{15}$ cm$^{-3}$, so the excess is 3.8 %. If 0.5 Torr is the pressure in the main gas stream, the ratio rises by that much again.

Q: Your weakest assumption is surely that neighbours do not matter. Chlorine atoms are large.

A: Drop it, then. Fix the surroundings of one site, with weight $W$, and let $u_H$ and $u_{Cl}$ be the energies of H and Cl there due to neighbours. With the adlayer in equilibrium, and with $\Delta u=u_{Cl}-u_H$, the factor $r$ still sets the relative weight of Cl and H apart from neighbours:

$$\frac{\theta_{Cl}}{\theta_H}=r\,\frac{\sum W e^{-u_{Cl}/kT}}{\sum W e^{-u_H/kT}}
=r\,\frac{\sum W e^{-u_H/kT}e^{-\Delta u/kT}}{\sum W e^{-u_H/kT}}=r\,\big\langle e^{-\Delta u/kT}\big\rangle_H . \tag{9}$$

The average runs over the surroundings of sites that hold H. If $\Delta u$ is the same in all surroundings, it merely rescales $K$. Strong attraction between adsorbed atoms is then harmless, provided that H–H, H–Cl and Cl–Cl pairs all have the same energy; equal attraction between like atoms alone is not enough.

A repulsion between neighbouring chlorine atoms is different, because more HCl means more chlorine neighbours. Take a chain of sites with 0.05 eV per Cl–Cl pair and hold $\theta_v=0.5$. At 0.1, 0.5 and 2.5 Torr the average in (9) is 0.957, 0.856 and 0.712. A simple estimate accounts for the middle value: each of two neighbours is chlorine with probability 0.19 and then contributes $e^{-0.05/0.0948}=0.59$, so the average is near $(1-0.19\times0.41)^2=0.85$. Over the 25-fold rise in HCl the ratio now grows by $25\times0.712/0.957=18.6$. Proportionality has failed, though gradually.

Q: How much of this would you trust for a real reactor?

A: The conditions are meant to resemble reduced-pressure silicon epitaxy, but the HCl fraction and the growth rate are illustrative and not matched to a particular process. At fixed $R_f$, slower growth reduces the shift in (8) in proportion. The vacancy fraction is assumed. It does not enter $r$, but a barer surface has less hydrogen to exchange, which makes the shift larger.

The absolute value of $K$ is uncertain too. Lowering $\Delta E$ by 0.1 eV multiplies it by 2.9, and making the chlorine bends 20 % softer multiplies it by 1.6. A real surface breaks the assumption of independent neighbours; in the chain above, where each site has two neighbours, the repulsion lowers the ratio at 0.5 Torr by 14 %, and with more neighbours per site the same repulsion would lower it further. Steps, sites holding two hydrogens, anharmonic motion of bound chlorine and the change it makes in the silicon lattice modes are left out and not sized. The predicted ratio of 0.6 is therefore at best an order of magnitude, while its dependence on $P_{HCl}/P_{H_2}$ is firmer where exchange, direct or through vacancy pairs, stays near equilibrium and chlorine neighbours are few. The numerical output lists the values used here.

## Computed values

```
Temperature: 1100 K; kT = 0.09479 eV
Pressures: H2 50.0 Torr, HCl 0.50 Torr
Vacant site fraction (input): 0.50
Exchange energy dE (input): -0.70 eV
H* modes (input): 0.26 0.08 0.08 eV
Cl* modes (input): 0.07 0.02 0.02 eV
Gas modes (input): H2 0.54 eV, HCl 0.37 eV
Bond lengths (input): H2 0.74 A, HCl 1.27 A
Atomic masses (input): H 1.008 u, Cl 35.45 u
Rotational temperatures: H2 87.88 K, HCl 15.34 K
Mass factor: 0.01300
Rotational factor: 0.08729
Vibrational factor with zero point: 33.102
Boltzmann factor exp(-dE/kT): 1611.1
K, closed formula: 60.535
K, explicit levels: 61.872
-kT ln K: -0.3889 eV = -37.53 kJ/mol
Thermal exchange energy dU: -0.6801 eV
K at 1000 K: 124.24; at 1200 K: 33.33
Coverage ratio Cl/H: 0.6054
Coverages: H 0.3115, Cl 0.1885 (fraction of sites)
HCl 0.1 Torr: Cl/H 0.1211, Cl 0.0540, repulsion factor 0.9570
HCl 0.5 Torr: Cl/H 0.6054, Cl 0.1885, repulsion factor 0.8564
HCl 2.5 Torr: Cl/H 3.0268, Cl 0.3758, repulsion factor 0.7123
Cl-Cl repulsion used (input): 0.05 eV per pair, chain of sites
Closed-ensemble power of pressure ratio: 0.99999
Rate test, two vacancy fractions: 0.094 and 0.714
  Cl/H there: 0.60000 and 0.60000
Rate test, pair route: both steps equilibrated 0.5000, only HCl 1.2651
Rate test, shift by Cl supply +5.56 %, by Cl removal -3.94 %
dE lower by 0.1 eV multiplies K by 2.872
Cl bends 20 % softer multiply K by 1.565
10 K hotter changes K by -6.26 %
Quantum rotation and box sum change K by +2.21 %
Silicon cell (input): 0.543 nm; site density 6.783e+14 cm^-2
Growth (input): 100 nm/min = 12.28 layers/s
Cl per deposited Si (input): 2; supply 24.55 /s per site
HCl hits: 1.293e+05 /s per site
Exchange probability per hit on H site (input): 0.01
Forward exchange: 402.7 /s per site
Growth raises Cl/H by 6.10 %
Exchange probability for a 10 % shift: 6.10e-03
Boundary layer (input): 1.0 cm, diffusion 100 cm2/s
HCl build-up at surface: 3.79 % of its pressure
```
